Dear colleague,

The acid image in your resist keeps its mean during the bake while its modulation decays, and the decay depends on the full pitch. Below, the half-pitch is put in its place first, so that the slip can be traced.

I model the 193 nm immersion methacrylate resist as a laterally unbounded film, uniform through its depth, with a constant acid diffusivity $D$ and no acid loss or generation during the bake. The acid concentration then obeys

$$\frac{\partial h}{\partial t}=D\,\frac{\partial^2 h}{\partial x^2},\qquad h(x,0)=h_0\left[1+m_0\cos\frac{2\pi x}{p}\right],\quad 0<m_0\le 1 .$$

Here $p$ is the full period, one line plus one space. Modulation means $(h_{\max}-h_{\min})/(h_{\max}+h_{\min})$, which is $m_0$ at the start. The pitch is 80 nm and the bake lasts 60 s. I assume $D=$ 0.8 nm²/s and $m_0=$ 0.6.

## Wrong attempt

*This argument is wrong.* Acid has to cross from a line into a space, so the relevant length is the half-pitch $w=p/2$:

$$k=\frac{2\pi}{w},\qquad m_{\text{wrong}}(t)=m_0e^{-Dk^2t}=m_0e^{-16\pi^2Dt/p^2}.$$

After the bake this gives a modulation of 0.184, **a wrong answer**.

## The symptom

Put $h=h_0[1+m_{\text{wrong}}(t)\cos(2\pi x/p)]$ back into the diffusion equation. The two sides are

$$\frac{\partial h}{\partial t}=-\frac{16\pi^2D}{p^2}\,h_0m_{\text{wrong}}\cos\frac{2\pi x}{p},\qquad
D\frac{\partial^2h}{\partial x^2}=-\frac{4\pi^2D}{p^2}\,h_0m_{\text{wrong}}\cos\frac{2\pi x}{p}.$$

The left side is four times the right, so the profile decays four times too fast for its own curvature.

## The faulty line

The fault is $k=2\pi/w$. A cosine with this $k$ repeats after every half-pitch and has a crest at $x=p/2$, where the acid image has its trough. The image repeats after $p$, so $k=2\pi/p$.

## Mended derivation

Insert $h=h_0[1+m(t)\cos kx]$ with $k=2\pi/p$. The constant term drops out of both derivatives, and the cosine terms give

$$\frac{dm}{dt}=-Dk^2m,\qquad m(0)=m_0 .$$

Hence $m(t)=m_0e^{-4\pi^2Dt/p^2}$. With $\sigma^2=2Dt$, the variance of the diffusive displacement along $x$,

$$\boxed{\,m(t)=m_0\exp\left(-\frac{2\pi^2\sigma^2}{p^2}\right)}$$

The cosine integrates to zero over one period, so the mean stays at $h_0$.

## Size of the error

For the model resist, $\sigma=$ 9.80 nm.

| Length used | $m(t)/m_0$ | $m(t)$ |
|---|---|---|
| full pitch (correct) | 0.744 | 0.446 |
| half-pitch (wrong) | 0.306 | 0.184 |

The slip multiplies the exponent by four, so the wrong surviving fraction is the fourth power of the correct one. Here it understates the final modulation by 58.9 %.

The slip also affects a diffusivity extracted from your data. Solving the correct result for $D$ gives

$$D=\frac{p^2}{4\pi^2t}\ln\frac{m_0}{m(t)} .$$

With $p/2$ in place of $p$, the same two modulations return $D/4$: 0.200 nm²/s instead of the assumed 0.8 nm²/s.